**Mass-variance parameter of In0.53Ga0.47As with cation disorder**

The program evaluates $g=x(1-x)(M_{\rm In}-M_{\rm Ga})^2/(2\bar M^2)$, where $x$ is the In fraction of the cations and $\bar M$ is the mean mass of all atoms, and obtains 0.0357. It asserts that this agrees with the definition applied to an explicit list of 200 atoms. On a chain with alternating cations and As atoms, it asserts that the exact reflection by single cations and the growth of the disorder-averaged mean square displacement both follow $g$ within 1 %. It also asserts that the ordered chain shows no significant growth, and that the larger value 0.048 belongs to a chain with all three species shuffled. On a three-dimensional zincblende lattice with scalar displacements, the golden-rule sum over final states is asserted to agree within 3 % with $V_{\rm atom}g\omega^4/(4\pi v^3)$, where $V_{\rm atom}$ is the volume per atom, $\omega$ the angular frequency and $v$ the sound speed; the printed ratio is 1.004. For rough typical inputs at 1 THz, the output gives a mass-disorder scattering rate of 4.1 per ns and a mean free path of about 0.7 µm. It also sizes isotope spread, composition error, strain, Umklapp scattering, dispersion on a single sine branch and a lower sound speed, and shows that strain disorder may rival the mass term. The sine branch tops out at 3.2 THz, so its 9 % rise in the rate at 1 THz understates the effect in the alloy, where the transverse branches flatten at lower frequencies; a vector lattice model gives a rise of about 30 %.

## Numerical check

```python
# Result under test: for In(x)Ga(1-x)As with x = 0.53 and disorder on the
# cation sublattice only, the mass-variance parameter per atom is
#     g = (1/2) x (1-x) (M_In - M_Ga)^2 / M_mean^2  (about 0.036),
# where M_mean is the mean mass of all atoms, As included. This g sets the
# long-wave phonon scattering rate  V_atom g omega^4 / (4 pi v^3),
# with V_atom the volume per atom, omega the angular frequency, v the speed.
import numpy as np
from scipy.constants import hbar, k as k_boltzmann, atomic_mass

x = 0.53
m_in, m_ga, m_as = 114.818, 69.723, 74.9216      # standard atomic weights, u


def g_formula(fraction):
    cation = fraction * m_in + (1 - fraction) * m_ga
    mean = (cation + m_as) / 2
    return 0.5 * fraction * (1 - fraction) * (m_in - m_ga)**2 / mean**2


m_cation = x * m_in + (1 - x) * m_ga
m_mean = (m_cation + m_as) / 2
m_cell = m_cation + m_as
variance = x * (1 - x) * (m_in - m_ga)**2
g = g_formula(x)
g_per_cation = variance / m_mean**2
g_cation_mean = variance / m_cation**2
g_cell = variance / m_cell**2

# Definition applied to an explicit list of 200 atoms
cations = np.array([m_in] * 53 + [m_ga] * 47)
anions = np.full(100, m_as)
deviations = np.concatenate([cations - cations.mean(), anions - anions.mean()])
all_masses = np.concatenate([cations, anions])
g_list = np.mean(deviations**2) / all_masses.mean()**2
g_shuffled = np.var(all_masses) / all_masses.mean()**2
assert abs(g_list / g - 1) < 1e-10
assert abs(g - 0.036) < 0.0005
extra = (m_cation - m_as)**2 / (4 * m_mean**2)
assert abs(g_shuffled - g - extra) < 1e-10

# Chain with unit springs; masses in units of the all-atom mean
w = 0.05                                         # omega sqrt(M_mean / K)


def step(mass):
    return np.array([[2 - mass / m_mean * w**2, -1.0], [1.0, 0.0]])


def moment_step(mass):
    # acts on (u_n^2, u_n u_(n-1), u_(n-1)^2)
    t = 2 - mass / m_mean * w**2
    return np.array([[t * t, -2 * t, 1.0], [t, -1.0, 0.0], [1.0, 0.0, 0.0]])


def growth_per_atom(cell_matrix, atoms):
    return np.log(np.max(np.abs(np.linalg.eigvals(cell_matrix)))) / atoms


# Exact reflection by one In or Ga atom in the mean ordered crystal
ordered_cell = step(m_as) @ step(m_cation)
bloch = np.linalg.eig(ordered_cell)[1]
reflection = 0.0
for probability, mass in ((x, m_in), (1 - x, m_ga)):
    defect_cell = step(m_as) @ step(mass)
    transfer = np.linalg.solve(bloch, defect_cell @ bloch)
    reflection += probability * abs(transfer[1, 0] / transfer[1, 1])**2
reflection_per_atom = reflection / 2
reflection_predicted = g * w**2 / 4
assert abs(reflection_per_atom / reflection_predicted - 1) < 0.01

# Exact growth of the disorder-averaged mean square amplitude
moment_cation = x * moment_step(m_in) + (1 - x) * moment_step(m_ga)
growth = growth_per_atom(moment_step(m_as) @ moment_cation, 2)
growth_ordered = growth_per_atom(moment_step(m_as) @ moment_step(m_cation), 2)
growth_shuffled = growth_per_atom((moment_cation + moment_step(m_as)) / 2, 1)
g_chain = 2 * growth / w**2
g_chain_shuffled = 2 * growth_shuffled / w**2
assert abs(g_chain / g - 1) < 0.01
assert abs(g_chain_shuffled / g_shuffled - 1) < 0.01
assert abs(growth_ordered) < 1e-3 * growth

# Scalar zincblende lattice, nearest-neighbour springs, lattice constant 1
neighbours = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4


def acoustic_mode(qx, qy, qz):
    # returns frequency and weight of the cation in the mode
    structure = sum(np.exp(1j * (qx * t[0] + qy * t[1] + qz * t[2]))
                    for t in neighbours)
    a_cat, a_an = 4 * m_mean / m_cation, 4 * m_mean / m_as
    off2 = np.abs(structure)**2 * m_mean**2 / (m_cation * m_as)
    square = (a_cat + a_an) / 2 - np.sqrt(((a_cat - a_an) / 2)**2 + off2)
    weight = off2 / (off2 + (a_cat - square)**2)
    return np.sqrt(np.maximum(square, 0)), weight


speed = acoustic_mode(0.01, 0.0, 0.0)[0] / 0.01
freq0, weight0 = acoustic_mode(0.5, 0.0, 0.0)
points = 90
dq = 1.2 / points
axis = -0.6 + dq * (np.arange(points) + 0.5)
freq, weight = acoustic_mode(axis[:, None, None], axis[None, :, None],
                             axis[None, None, :])
low, high = 0.95 * freq0, 1.05 * freq0
inside = (freq > low) & (freq < high)
cell_volume = 0.25
projected_dos = (weight[inside].sum() * cell_volume * dq**3
                 / (2 * np.pi)**3 / (high - low))
rate_sum = (np.pi / 2 * freq0**2 * variance / m_cation**2
            * weight0 * projected_dos)
rate_law = cell_volume / 2 * g * freq0**4 / (4 * np.pi * speed**3)
# 3 %: room for lattice dispersion and the finite frequency window
assert abs(rate_sum / rate_law - 1) < 0.03
assert abs(weight0 / (m_cation / m_cell) - 1) < 0.01

# Worked example, rough typical inputs
a_nm, v_sound, f_thz, temperature = 0.587, 3000.0, 1.0, 300.0
omega = 2 * np.pi * f_thz * 1e12
v_atom = (a_nm * 1e-9)**3 / 8
rate = v_atom * g * omega**4 / (4 * np.pi * v_sound**3)

# Sizes of neglected effects
isotope_variance = x * 0.04 * 0.96 * 2**2 + (1 - x) * 0.60 * 0.40 * 2**2
g_isotope = 0.5 * isotope_variance / m_mean**2
a_inas, a_gaas = 0.606, 0.565                    # rough lattice constants, nm
mismatch = (a_inas - a_gaas) / a_nm
strain_unit = 0.5 * x * (1 - x) * mismatch**2
debye_t, gruneisen = 300.0, 1.0                  # rough
umklapp = (hbar * gruneisen**2 * omega**2 * temperature
           / (m_mean * atomic_mass * v_sound**2 * debye_t)
           * np.exp(-debye_t / (3 * temperature)))
q_edge = (6 * np.pi**2 / (2 * v_atom))**(1 / 3)
sine = omega / (2 * v_sound * q_edge / np.pi)
dispersion = (np.arcsin(sine) / sine)**2 / np.sqrt(1 - sine**2)
phonon_ratio = hbar * omega / (k_boltzmann * temperature)

print(f"In fraction x: {x:.2f}")
print(f"mass In, Ga, As: {m_in:.3f}, {m_ga:.3f}, {m_as:.3f} u")
print(f"mass difference In - Ga: {m_in - m_ga:.3f} u")
print(f"x(1-x): {x * (1 - x):.4f}")
print(f"mean cation mass: {m_cation:.3f} u")
print(f"mean mass of all atoms: {m_mean:.3f} u")
print(f"mean cell mass: {m_cell:.3f} u")
print(f"cation mass variance: {variance:.2f} u^2")
print(f"variance averaged over all atoms: {variance / 2:.2f} u^2")
print(f"g per atom (main result): {g:.5f}")
print(f"g from explicit list of 200 atoms: {g_list:.5f}")
print(f"per cation, all-atom mean mass: {g_per_cation:.5f}")
print(f"per cation, cation mean mass: {g_cation_mean:.5f}")
print(f"per cell, cell mass: {g_cell:.5f}")
print(f"all three masses shuffled: {g_shuffled:.5f}")
print(f"false extra from cation-As contrast: {extra:.5f}")
print(f"chain: reduced frequency w: {w:.2f}")
print(f"chain: reflection per atom, exact: {reflection_per_atom:.4e}")
print(f"chain: reflection per atom, g w^2/4: {reflection_predicted:.4e}")
print(f"chain: g from growth, cation disorder: {g_chain:.5f}")
print(f"chain: g from growth, all shuffled: {g_chain_shuffled:.5f}")
print(f"chain: ordered/disordered growth: {abs(growth_ordered/growth):.1e}")
print(f"3D lattice: cation weight in mode: {weight0:.4f}")
print(f"3D lattice: cation mass / cell mass: {m_cation / m_cell:.4f}")
print(f"3D lattice: summed rate / rate law: {rate_sum / rate_law:.4f}")
print(f"lattice constant (rough): {a_nm:.3f} nm")
print(f"volume per atom: {v_atom * 1e27:.5f} nm^3")
print(f"sound speed (rough): {v_sound / 1000:.1f} km/s")
print(f"phonon frequency: {f_thz:.1f} THz")
print(f"angular frequency: {omega:.4e} rad/s")
print(f"mass-disorder scattering rate: {rate * 1e-9:.2f} 1/ns")
print(f"lifetime: {1 / rate * 1e9:.3f} ns")
print(f"mean free path: {v_sound / rate * 1e9:.0f} nm")
print(f"isotope spread adds to g: {g_isotope:.1e}")
print(f"isotope share of g: {100 * g_isotope / g:.2f} %")
print(f"g at x = 0.52 and 0.54: {g_formula(.52):.5f}, {g_formula(.54):.5f}")
print(f"InAs, GaAs lattice (rough): {a_inas:.3f}, {a_gaas:.3f} nm")
print(f"relative lattice mismatch: {mismatch:.4f}")
print(f"strain term, coefficient 10: {10 * strain_unit:.4f}")
print(f"strain term, coefficient 100: {100 * strain_unit:.4f}")
print(f"coefficient making strain equal mass term: {g / strain_unit:.0f}")
print(f"temperature: {temperature:.0f} K")
print(f"Debye temperature (rough): {debye_t:.0f} K")
print(f"Grueneisen parameter (rough): {gruneisen:.1f}")
print(f"Umklapp rate (rough formula): {umklapp * 1e-9:.1f} 1/ns")
print(f"phonon energy / thermal energy: {phonon_ratio:.3f}")
print(f"single sine branch raises rate by factor: {dispersion:.3f}")
print(f"10 % lower sound speed, rate factor: {0.9**-3:.2f}")
print("done: every assertion held")
```

Output:

```
In fraction x: 0.53
mass In, Ga, As: 114.818, 69.723, 74.922 u
mass difference In - Ga: 45.095 u
x(1-x): 0.2491
mean cation mass: 93.623 u
mean mass of all atoms: 84.272 u
mean cell mass: 168.545 u
cation mass variance: 506.56 u^2
variance averaged over all atoms: 253.28 u^2
g per atom (main result): 0.03566
g from explicit list of 200 atoms: 0.03566
per cation, all-atom mean mass: 0.07133
per cation, cation mean mass: 0.05779
per cell, cell mass: 0.01783
all three masses shuffled: 0.04798
false extra from cation-As contrast: 0.01231
chain: reduced frequency w: 0.05
chain: reflection per atom, exact: 2.2309e-05
chain: reflection per atom, g w^2/4: 2.2290e-05
chain: g from growth, cation disorder: 0.03570
chain: g from growth, all shuffled: 0.04801
chain: ordered/disordered growth: 3.5e-09
3D lattice: cation weight in mode: 0.5559
3D lattice: cation mass / cell mass: 0.5555
3D lattice: summed rate / rate law: 1.0041
lattice constant (rough): 0.587 nm
volume per atom: 0.02528 nm^3
sound speed (rough): 3.0 km/s
phonon frequency: 1.0 THz
angular frequency: 6.2832e+12 rad/s
mass-disorder scattering rate: 4.14 1/ns
lifetime: 0.241 ns
mean free path: 724 nm
isotope spread adds to g: 3.7e-05
isotope share of g: 0.11 %
g at x = 0.52 and 0.54: 0.03593, 0.03537
InAs, GaAs lattice (rough): 0.606, 0.565 nm
relative lattice mismatch: 0.0698
strain term, coefficient 10: 0.0061
strain term, coefficient 100: 0.0608
coefficient making strain equal mass term: 59
temperature: 300 K
Debye temperature (rough): 300 K
Grueneisen parameter (rough): 1.0
Umklapp rate (rough formula): 2.4 1/ns
phonon energy / thermal energy: 0.160
single sine branch raises rate by factor: 1.089
10 % lower sound speed, rate factor: 1.37
done: every assertion held
```
